# Is the field of a point charge radial in an anisotropic dielectric?: a program that tests the result

```python
"""Point charge q in a homogeneous anisotropic dielectric (tensor eps).

Result under test (atomic units, Gaussian form, s^2 = r.eps^-1.r):
    phi = q / (sqrt(det eps) s)
    E   = q eps^-1 r / (sqrt(det eps) s^3)   not radial in general
    D   = eps E = q r / (sqrt(det eps) s^3)  radial, size varies with direction
Largest angle between E and r: sin = (emax - emin) / (emax + emin),
where emax and emin are the extreme eigenvalues of eps.
The example is a +1 defect in hexagonal boron nitride, rough constants.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const


def potential(r, eps):
    """Closed formula for unit charge."""
    return 1 / np.sqrt(np.linalg.det(eps) * (r @ np.linalg.inv(eps) @ r))


def potential_fourier(r, eps, points=400):
    """Fourier solution of div(eps grad phi) = -4 pi delta.

    The integral over wave number leaves an average of 1/(n.eps.n)
    over the unit vectors n perpendicular to r.
    """
    frame, _ = np.linalg.qr(np.column_stack([r, np.eye(3)[:, :2]]))
    psi = 2 * np.pi * np.arange(points) / points
    n = np.outer(np.cos(psi), frame[:, 1]) + np.outer(np.sin(psi), frame[:, 2])
    return np.mean(1 / np.sum((n @ eps) * n, axis=1)) / np.linalg.norm(r)


def e_field(r, eps):
    """Closed formula for unit charge; r may hold many points."""
    v = r @ np.linalg.inv(eps)
    s2 = np.sum(r * v, axis=-1)
    return v / (np.sqrt(np.linalg.det(eps)) * s2**1.5)[..., None]


def d_field(r, eps):
    return e_field(r, eps) @ eps


def bound_density(r, eps):
    """Closed formula for div E / (4 pi) away from the unit charge."""
    inv = np.linalg.inv(eps)
    v = r @ inv
    s2 = np.sum(r * v, axis=-1)
    bracket = np.trace(inv) / s2**1.5 - 3 * np.sum(v * v, axis=-1) / s2**2.5
    return bracket / (4 * np.pi * np.sqrt(np.linalg.det(eps)))


def gradient(func, r, h=1e-3):
    return np.array([(func(r + h * a) - func(r - h * a)) / (2 * h)
                     for a in np.eye(3)])


def div_curl(func, r, h=1e-4):
    """Divergence and curl by central differences."""
    g = gradient(func, r, h)          # g[i, j] = d F_j / d x_i
    curl = np.array([g[1, 2] - g[2, 1], g[2, 0] - g[0, 2], g[0, 1] - g[1, 0]])
    return np.trace(g), curl


def sphere(n_u, n_phi):
    """Unit vectors and weights for integration over directions."""
    u, w = legendre.leggauss(n_u)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    rho = np.sqrt(1 - uu**2)
    n = np.stack([rho * np.cos(pp), rho * np.sin(pp), uu], axis=-1)
    weights = np.repeat(w * 2 * np.pi / n_phi, n_phi)
    return n.reshape(-1, 3), weights


def angle(a, b):
    """Angle between vectors in degrees, accurate also when small."""
    cross = np.linalg.norm(np.cross(a, b), axis=-1)
    return np.degrees(np.arctan2(cross, np.sum(a * b, axis=-1)))


def max_tilt(emax, emin):
    return np.degrees(np.arcsin((emax - emin) / (emax + emin)))


# ---------- tests on a tensor with three different eigenvalues ----------
eps_gen = np.array([[7.0, 1.0, 0.5], [1.0, 5.0, -0.8], [0.5, -0.8, 3.2]])
eigenvalues, axes = np.linalg.eigh(eps_gen)
assert eigenvalues[0] > 0
point = np.array([1.1, -0.7, 1.4])

# Potential and field against the Fourier solution.
for r in (point, np.array([-0.4, 1.6, 0.9]), np.array([2.0, 0.3, -0.5])):
    reference = potential_fourier(r, eps_gen)
    assert abs(potential(r, eps_gen) / reference - 1) < 1e-10
    e_num = -gradient(lambda x: potential_fourier(x, eps_gen), r)
    assert np.allclose(e_num, e_field(r, eps_gen), rtol=1e-4, atol=1e-6)
    assert angle(e_num @ eps_gen, r) < 1e-3     # D is radial
    assert angle(e_num, r) > 1.0                # E is not

# E is radial along each principal axis.
for k in range(3):
    assert angle(e_field(axes[:, k], eps_gen), axes[:, k]) < 1e-6

# Field laws away from the charge, and the bound charge density.
div_e, curl_e = div_curl(lambda x: e_field(x, eps_gen), point)
div_d, curl_d = div_curl(lambda x: d_field(x, eps_gen), point)
assert np.linalg.norm(curl_e) < 1e-6 and abs(div_d) < 1e-6
assert np.linalg.norm(curl_d) > 1e-2
assert abs(div_e / (4 * np.pi) - bound_density(point, eps_gen)) < 1e-7
assert abs(div_e) > 1e-4

# The vacuum form of D would give E a curl.
inv_gen = np.linalg.inv(eps_gen)
_, curl_wrong = div_curl(lambda x: inv_gen @ x / np.linalg.norm(x)**3, point)
assert np.linalg.norm(curl_wrong) > 1e-3

# Gauss's law on spheres that are not centred on the charge.
dirs, weights = sphere(60, 120)
for centre, radius, enclosed in (([0.5, 0.3, -0.4], 2.0, 1.0),
                                 ([2.5, 2.0, 2.5], 1.5, 0.0)):
    d_surface = d_field(np.array(centre) + radius * dirs, eps_gen)
    flux = radius**2 * np.sum(weights * np.sum(d_surface * dirs, axis=1))
    assert abs(flux / (4 * np.pi) - enclosed) < 1e-8


# Two identities behind the proof that E cannot be radial everywhere.
def uneven(x):
    return np.exp(0.3 * x[0] - 0.2 * x[1] * x[2])


grad_uneven = uneven(point) * np.array([0.3, -0.2 * point[2], -0.2 * point[1]])
_, curl_radial = div_curl(lambda x: uneven(x) * x, point)
assert np.allclose(curl_radial, np.cross(grad_uneven, point), atol=1e-6)


def even(x):
    return np.exp(-0.7 * np.linalg.norm(x)) / np.linalg.norm(x)


dist = np.linalg.norm(point)
slope = -even(point) * (0.7 + 1 / dist)
div_radial, _ = div_curl(lambda x: even(x) * (eps_gen @ x), point)
expected = (even(point) * np.trace(eps_gen)
            + slope / dist * (point @ eps_gen @ point))
assert abs(div_radial - expected) < 1e-6

# Largest tilt by a scan over all directions.
scan, _ = sphere(300, 600)
found = angle(e_field(scan, eps_gen), scan).max()
limit = max_tilt(eigenvalues[-1], eigenvalues[0])
assert found <= limit + 1e-9 and limit - found < 0.05

# ---------- example: +1 defect in hexagonal boron nitride ----------
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # V angstrom
to_mv_cm = 100.0                                           # from V/angstrom
eps_ab, eps_c = 7.0, 3.5          # rough static constants
distance = 20.0                   # angstrom
eps = np.diag([eps_ab, eps_ab, eps_c])

theta = np.arctan(np.sqrt(eps_ab / eps_c))
n_axis = np.array([0.0, 0.0, 1.0])
n_plane = np.array([1.0, 0.0, 0.0])
n_tilt = np.array([np.sin(theta), 0.0, np.cos(theta)])
tilt = max_tilt(eps_ab, eps_c)

# Angle and place of the largest tilt, from the Fourier potential.
e_num = -gradient(lambda x: potential_fourier(x, eps), n_tilt)
assert abs(angle(e_num, n_tilt) - tilt) < 1e-3
t = np.linspace(0.001, np.pi / 2 - 0.001, 20001)
line = np.stack([np.sin(t), 0 * t, np.cos(t)], axis=1)
line_tilt = angle(e_field(line, eps), line)
assert abs(t[np.argmax(line_tilt)] - theta) < 1e-3
theta_e = np.degrees(np.arctan2(e_num[0], e_num[2]))
tan_law = np.degrees(np.arctan(eps_c / eps_ab * np.tan(theta)))
assert abs(theta_e - tan_law) < 1e-3

# Average of r^2 D / q over directions.
mean_d = np.sum(weights * np.sum(d_field(dirs, eps) * dirs, axis=1)) / (4 * np.pi)
assert abs(mean_d - 1) < 1e-10

# The vacuum Coulomb field of the bound charge gives the sideways part of E.
u, w = legendre.leggauss(200)
ring = np.stack([np.sqrt(1 - u**2), 0 * u, u], axis=1)
density = bound_density(ring, eps)
e_side = 0.0
for order in range(0, 61):
    unit = np.zeros(order + 1)
    unit[order] = 1.0
    sigma = (2 * order + 1) / 2 * np.sum(w * density * legendre.legval(u, unit))
    if order == 0:
        assert abs(sigma) < 1e-12      # no net bound charge in a shell
        continue
    slope_p = legendre.legval(np.cos(theta), legendre.legder(unit))
    e_side += (4 * np.pi * sigma / (order * (order + 1))
               * np.sin(theta) * slope_p)
theta_hat = np.array([np.cos(theta), 0.0, -np.sin(theta)])
assert abs(e_side - e_num @ theta_hat) < 1e-6 and e_side < 0

print("Coulomb constant e/(4 pi eps0): %.4f V angstrom" % coulomb)
print("dielectric constant in plane (rough): %.1f" % eps_ab)
print("dielectric constant along c (rough): %.1f" % eps_c)
print("distance from the charge: %.1f angstrom" % distance)
print("angle of r from c at largest tilt: %.2f deg" % np.degrees(theta))
print("angle of E from c at that place: %.2f deg" % theta_e)
print("largest angle between E and r: %.2f deg" % tilt)
d_vacuum = const.e * 1e22 / (4 * np.pi * distance**2)
print("D of the vacuum law at this distance: %.4f uC/cm2" % d_vacuum)
for name, n in (("along c", n_axis), ("largest tilt", n_tilt),
                ("in plane", n_plane)):
    r = distance * n
    e_here = coulomb * to_mv_cm * e_field(r, eps)
    ratio = np.linalg.norm(d_field(n, eps))
    print("%s: potential energy of +e: %.4f eV"
          % (name, coulomb * potential(r, eps)))
    print("%s: size of E: %.4f MV/cm" % (name, np.linalg.norm(e_here)))
    print("%s: D / vacuum-law D: %.4f" % (name, ratio))
    print("%s: size of D: %.4f uC/cm2" % (name, ratio * d_vacuum))
e_tilt = coulomb * to_mv_cm * e_field(distance * n_tilt, eps)
print("largest tilt: E in plane: %.4f MV/cm" % e_tilt[0])
print("largest tilt: E along c: %.4f MV/cm" % e_tilt[2])
print("largest tilt: E along r: %.4f MV/cm" % (e_tilt @ n_tilt))
print("largest tilt: E across r, towards c: %.4f MV/cm" % -(e_tilt @ theta_hat))
print("average of D / vacuum-law D over directions: %.6f" % mean_d)
for name, n in (("along c", n_axis), ("in plane", n_plane)):
    print("bound charge density %s: %.3e e/angstrom^3"
          % (name, bound_density(distance * n, eps)))

eps_mean = np.trace(eps) / 3
phi_mean = coulomb / (eps_mean * distance)
print("averaged dielectric constant: %.4f" % eps_mean)
print("potential energy with the average: %.4f eV" % phi_mean)
for name, n in (("along c", n_axis), ("in plane", n_plane)):
    print("error of the average %s: %+.4f eV"
          % (name, phi_mean - coulomb * potential(distance * n, eps)))

# ---------- effects that the model leaves out ----------
clamped_ab, clamped_c = 5.0, 3.0
print("clamped ions, rough constants: %.1f in plane, %.1f along c"
      % (clamped_ab, clamped_c))
print("clamped ions, largest tilt: %.2f deg" % max_tilt(clamped_ab, clamped_c))
for other in (3.0, 4.0):
    print("largest tilt if the static c constant is %.1f: %.2f deg"
          % (other, max_tilt(eps_ab, other)))

film = 100.0                          # angstrom, charge in the middle
number = np.arange(-200, 201)
image_sign = np.where(number % 2 == 0, 1.0, -1.0)
image_place = np.outer(number * film, n_axis)


def film_field(r):
    return image_sign @ e_field(r - image_place, eps)


at_plate = np.array([15.0, 0.0, film / 2])
assert abs(film_field(at_plate)[0]) < 1e-5 * abs(e_field(at_plate, eps)[0])
r_tilt = distance * n_tilt
e_bulk = e_field(r_tilt, eps)
e_film = film_field(r_tilt)
print("film thickness between electrodes: %.0f angstrom" % film)
print("electrodes: change of size of E: %+.2f %%"
      % (100 * (np.linalg.norm(e_film) / np.linalg.norm(e_bulk) - 1)))
print("electrodes: angle between D and r: %.3f deg"
      % angle(e_film @ eps, r_tilt))

shell = 1.5                           # angstrom


def shell_d(r):
    return weights @ d_field(r - shell * dirs, eps) / (4 * np.pi)


shell_angle = angle(shell_d(r_tilt), r_tilt)
far_angle = angle(shell_d(2 * r_tilt), r_tilt)
assert abs(shell_angle / far_angle - 4) < 0.4   # falls as 1/distance^2
print("radius of spherical charge shell: %.1f angstrom" % shell)
print("charge shell: angle between D and r: %.3f deg" % shell_angle)

spacing = 3.3                         # angstrom, rough
print("layer spacing (rough): %.1f angstrom" % spacing)
print("order estimate (spacing/distance)^2: %.3f" % (spacing / distance)**2)
breakdown = 10.0                      # MV/cm, rough, for a field along c
e_largest = coulomb * to_mv_cm * np.linalg.norm(e_field(line, eps), axis=1).max()
print("breakdown field along c (rough): %.0f MV/cm" % breakdown)
print("distance where E in plane has that size (not its breakdown field): %.2f angstrom"
      % np.sqrt(e_largest / breakdown))
print("checks complete")
```

Printed output:

```
Coulomb constant e/(4 pi eps0): 14.3996 V angstrom
dielectric constant in plane (rough): 7.0
dielectric constant along c (rough): 3.5
distance from the charge: 20.0 angstrom
angle of r from c at largest tilt: 54.74 deg
angle of E from c at that place: 35.26 deg
largest angle between E and r: 19.47 deg
D of the vacuum law at this distance: 0.3187 uC/cm2
along c: potential energy of +e: 0.1029 eV
along c: size of E: 0.5143 MV/cm
along c: D / vacuum-law D: 0.5000
along c: size of D: 0.1594 uC/cm2
largest tilt: potential energy of +e: 0.1260 eV
largest tilt: size of E: 0.6681 MV/cm
largest tilt: D / vacuum-law D: 0.9186
largest tilt: size of D: 0.2928 uC/cm2
in plane: potential energy of +e: 0.1455 eV
in plane: size of E: 0.7273 MV/cm
in plane: D / vacuum-law D: 1.4142
in plane: size of D: 0.4508 uC/cm2
largest tilt: E in plane: 0.3857 MV/cm
largest tilt: E along c: 0.5455 MV/cm
largest tilt: E along r: 0.6299 MV/cm
largest tilt: E across r, towards c: 0.2227 MV/cm
average of D / vacuum-law D over directions: 1.000000
bound charge density along c: -1.421e-06 e/angstrom^3
bound charge density in plane: 2.010e-06 e/angstrom^3
averaged dielectric constant: 5.8333
potential energy with the average: 0.1234 eV
error of the average along c: +0.0206 eV
error of the average in plane: -0.0220 eV
clamped ions, rough constants: 5.0 in plane, 3.0 along c
clamped ions, largest tilt: 14.48 deg
largest tilt if the static c constant is 3.0: 23.58 deg
largest tilt if the static c constant is 4.0: 15.83 deg
film thickness between electrodes: 100 angstrom
electrodes: change of size of E: +0.76 %
electrodes: angle between D and r: 0.643 deg
radius of spherical charge shell: 1.5 angstrom
charge shell: angle between D and r: 0.114 deg
layer spacing (rough): 3.3 angstrom
order estimate (spacing/distance)^2: 0.027
breakdown field along c (rough): 10 MV/cm
distance where E in plane has that size (not its breakdown field): 5.39 angstrom
checks complete
```
